# Effective diffusivity of copper in highly dislocated germanium

A germanium crystal at 700 °C is placed in contact with a copper source. A copper atom that enters as an interstitial moves quickly, but it can drop into a vacant lattice site and become substitutional, and there it stays put until it leaves the site again. At equilibrium most of the copper is substitutional. The question is how fast the total copper concentration spreads when its larger part does not move, and what the dislocations have to do with it.

Let $C_i$, $C_s$ and $C_V$ be the concentrations of interstitial copper, substitutional copper and vacancies. The exchange reaction is

$$\mathrm{Cu}_i+V\rightleftharpoons \mathrm{Cu}_s .$$

Its net rate per volume, counted positive when substitutional copper forms, is

$$R=k_fC_iC_V-k_bC_s .$$

Other routes between the two copper states, such as the ejection of a host atom, are left out. Diffusion is along $x$, the temperature is uniform and constant, and the interstitial diffusivity $D_i$ does not depend on concentration. The charges of the defects are ignored at first; their effect is estimated below. Atomic units would be unnatural here, so lengths are in cm and times in s unless another unit is given.

Interstitials move and react, while substitutional atoms only react:

$$\frac{\partial C_i}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2}-R,\qquad \frac{\partial C_s}{\partial t}=R .$$

Vacancies diffuse with diffusivity $D_V$, are used up by the reaction, and are emitted or absorbed by dislocations whenever their concentration departs from the equilibrium value $C_V^{eq}$:

$$\frac{\partial C_V}{\partial t}=D_V\frac{\partial^2C_V}{\partial x^2}-R+k^2D_V\,(C_V^{eq}-C_V).$$

The sink strength $k^2$, an inverse length squared, is calculated below from the dislocation density.

Adding the two copper equations removes $R$, because the reaction changes the state of an atom but not the number of atoms. With $C=C_i+C_s$,

$$\frac{\partial C}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2}. \tag{1}$$

This is not yet a diffusion equation, since the left side contains all the copper and the right side the mobile part. A relation between $C_i$ and $C$ is needed, and it takes two separate equilibria.

The first is that of the reaction. In full equilibrium $R=0$, so $k_fC_i^{eq}C_V^{eq}=k_bC_s^{eq}$. Define

$$K=\frac{C_s^{eq}}{C_i^{eq}}=\frac{k_fC_V^{eq}}{k_b}.$$

If the forward and backward rates are each much larger than their difference, then $k_fC_iC_V\approx k_bC_s$ also holds during diffusion, and

$$C_s=\frac{k_f}{k_b}C_iC_V=K\,C_i\,\frac{C_V}{C_V^{eq}}. \tag{2}$$

This alone does not fix $C_s/C_i$, which can take any value if the vacancy concentration is free. The second equilibrium is the one that dislocations provide: if they keep $C_V=C_V^{eq}$, equation (2) becomes $C_s=KC_i$. Then $C=(1+K)C_i$, or

$$C_i=fC,\qquad f=\frac1{1+K}=\frac{C_i^{eq}}{C_i^{eq}+C_s^{eq}}.$$

Since $f$ is independent of position, it can be taken outside the derivatives in (1):

$$\frac{\partial C}{\partial t}=D_{\rm eff}\frac{\partial^2C}{\partial x^2},\qquad \boxed{D_{\rm eff}=fD_i=\frac{C_i^{eq}}{C_i^{eq}+C_s^{eq}}\,D_i}. \tag{3}$$

The equilibrium concentrations enter through their ratio, so the result also applies where copper is far below its solubility. If $K\ll1$, almost every atom is mobile and $D_{\rm eff}\to D_i$. If $K\gg1$, $D_{\rm eff}\to D_i/K$.

The factor $f$ is also a fraction of time. With vacancies at equilibrium, an interstitial is captured at the rate $a=k_fC_V^{eq}$ and a substitutional atom is released at the rate $b=k_b$. The mean stay in the mobile state is $1/a$ and in the immobile state $1/b$, so the mobile fraction of the time is

$$\frac{1/a}{1/a+1/b}=\frac{b}{a+b}=\frac1{1+K}=f .$$

This picture shows how fast the exchange must be. For a concentration wave proportional to $e^{iqx}$, the second derivative becomes $-q^2$, and the amplitudes obey

$$\frac{d}{dt}\begin{pmatrix}C_i\\C_s\end{pmatrix}=\begin{pmatrix}-D_iq^2-a&b\\a&-b\end{pmatrix}\begin{pmatrix}C_i\\C_s\end{pmatrix}.$$

Inserting a decay $e^{-\varepsilon t}$ gives $(D_iq^2+a-\varepsilon)(b-\varepsilon)-ab=0$. The products $ab$ cancel on expansion, leaving

$$\varepsilon(a+b)=bD_iq^2-\varepsilon D_iq^2+\varepsilon^2 .$$

For long waves the slow root is $\varepsilon\approx bD_iq^2/(a+b)=fD_iq^2$, in agreement with (3). Putting this value into the last two terms gives the next order:

$$\varepsilon\approx fD_iq^2\left[1-(1-f)\frac{D_iq^2}{a+b}\right].$$

At $D_iq^2/(a+b)=0.01$ and $f=1/7$ the bracket is 0.99143; diagonalizing the matrix gives 0.99149.

Now the example. The following are rough typical values for germanium near 700 °C, not measurements: $D_i=2\times10^{-4}$ cm²/s, $C_i^{eq}=2\times10^{15}$ cm⁻³ and $C_s^{eq}=1.2\times10^{16}$ cm⁻³. Hence $K=6$, $f=1/7=0.143$, and

$$D_{\rm eff}=\frac{2\times10^{-4}}{7}=2.86\times10^{-5}\ \text{cm}^2/\text{s}\approx2860\ \mu\text{m}^2/\text{s}.$$

Let the source hold the surface at $C_0=C_i^{eq}+C_s^{eq}=1.4\times10^{16}$ cm⁻³, and let the thick crystal be free of copper at the start. Try $C=F(u)$ with $u=x/(2\sqrt{D_{\rm eff}t})$. Since $\partial u/\partial t=-u/(2t)$ and $(\partial u/\partial x)^2=1/(4D_{\rm eff}t)$, equation (3) becomes

$$-\frac{u}{2t}F'=\frac{1}{4t}F''\quad\Rightarrow\quad F''=-2uF'\quad\Rightarrow\quad F'\propto e^{-u^2}.$$

With $F(0)=C_0$ and $F(\infty)=0$ this gives

$$C=C_0\,\mathrm{erfc}\,u,\qquad \mathrm{erfc}\,u=\frac{2}{\sqrt\pi}\int_u^\infty e^{-w^2}dw .$$

The flux through the surface is $-D_{\rm eff}\,\partial C/\partial x|_0=C_0\sqrt{D_{\rm eff}/(\pi t)}$. Its time integral is the uptake per area,

$$M=2C_0\sqrt{\frac{D_{\rm eff}t}{\pi}}=2\sqrt{\frac{C_0\,C_i^{eq}D_i\,t}{\pi}},$$

where the second form uses $C_0D_{\rm eff}=C_i^{eq}D_i$. At fixed $C_i^{eq}$ and $D_i$, a larger substitutional solubility therefore makes the diffusion length $2\sqrt{D_{\rm eff}t}$ shorter but the uptake larger. The depth of a fixed absolute concentration need not fall, because $C_0$ rises at the same time.

After 15 minutes, $2\sqrt{D_{\rm eff}t}=3.21$ mm and $M=2.53\times10^{15}$ cm⁻². Copper falls to $10^{15}$ cm⁻³, one fourteenth of $C_0$, at a depth of 4.09 mm.

Whether dislocations can supply the vacancies for this is a question about $k^2$. Let $\rho$ be the dislocation length per volume, and give each straight dislocation a cylinder of radius $R_d$ with $\pi R_d^2\rho=1$. Suppose the reaction uses vacancies uniformly at the rate $g$ per volume. In the steady state

$$\frac{D_V}{r}\frac{d}{dr}\left(r\frac{dC_V}{dr}\right)=g .$$

For a regular array the cylinder stands for the cell around one line, and by symmetry no flux crosses $r=R_d$, so one integration gives

$$\frac{dC_V}{dr}=\frac{g}{2D_V}\left(r-\frac{R_d^2}{r}\right).$$

At the core radius $r_c$ the dislocation holds $C_V=C_V^{eq}$. A second integration yields

$$C_V^{eq}-C_V=\frac{g}{2D_V}\left[R_d^2\ln\frac r{r_c}-\frac{r^2-r_c^2}{2}\right].$$

Average this over the cylinder with weight $2r\,dr/R_d^2$ and drop terms of relative size $r_c^2/R_d^2$. The logarithm averages to $\ln(R_d/r_c)-\tfrac12$ and $r^2/2$ to $R_d^2/4$, so

$$\overline{C_V^{eq}-C_V}=\frac{gR_d^2}{2D_V}\left[\ln\frac{R_d}{r_c}-\frac34\right].$$

The lumped term in the vacancy balance requires $g=k^2D_V\,\overline{(C_V^{eq}-C_V)}$. Therefore

$$k^2=\frac{2\pi\rho}{\ln(R_d/r_c)-3/4}.$$

For $\rho=10^7$ cm⁻² and $r_c=0.5$ nm, $R_d=1.78$ μm and $k^2=8.46\times10^6$ cm⁻². A finite-difference solution of the cylinder problem gives the same value to the digits shown. Parallel lines placed at random instead of on a regular array give a $k^2$ about 18% lower, $6.9\times10^6$ cm⁻², which lengthens the supply time below to about 11.6 s and raises the density for a 1% deficit to about $3.3\times10^6$ cm⁻². All deficits quoted below are averages over the space between the lines; the local maximum is about 5% above the average for a regular array and roughly 1.7 to 1.8 times the average in the widest gaps between random lines.

On the millimetre scale, vacancy diffusion from the surface is negligible beside this supply, because $1/k$ is about 3.4 μm. Storage of free vacancies is small too, since $C_V^{eq}\approx10^{13}$ cm⁻³ is far below $C_s^{eq}$. The vacancy balance then reduces to $\partial C_s/\partial t=R\approx k^2D_V(C_V^{eq}-C_V)$, or

$$1-\frac{C_V}{C_V^{eq}}=\frac{\tau}{C_s^{eq}}\frac{\partial C_s}{\partial t},\qquad \tau=\frac{C_s^{eq}}{k^2D_VC_V^{eq}} .$$

The time $\tau$ is what the dislocations need to supply one vacancy for each substitutional atom at full emission rate. For a small deficit, insert the leading profile $C_s=C_s^{eq}\,\mathrm{erfc}\,u$, whose time derivative is $C_s^{eq}\,ue^{-u^2}/(\sqrt\pi\,t)$. The function $ue^{-u^2}$ is largest where $1-2u^2=0$, so

$$\left(1-\frac{C_V}{C_V^{eq}}\right)_{\max}=\frac{1}{\sqrt{2\pi e}}\,\frac{\tau}{t}\approx0.242\,\frac{\tau}{t}. \tag{4}$$

With $D_VC_V^{eq}=1.5\times10^8$ cm⁻¹s⁻¹, again a rough value, $\tau=9.46$ s. After 900 s the largest deficit is $0.242\times9.46/900=0.25\%$. With time and the other parameters fixed, a deficit of 1% corresponds to about $2.8\times10^6$ dislocations per cm². In this model, that is what "highly dislocated" means for a 15-minute anneal; a longer anneal needs fewer. The model treats every part of the line as a perfect vacancy source. If emission took place only at jogs 50 nm apart, with no transport along the core, $\tau$ would be about 67 s and the density for a 1% deficit about $1.8\times10^7$ cm⁻², so real dislocations may have to be denser.

The use of a steady cylinder has its own condition. Within one cylinder $C_i$ is nearly uniform, and by (2) $C_V=C_V^{eq}C_s/(KC_i)$. Vacancies that enter a region are stored there as substitutional copper, so

$$\frac{\partial C_s}{\partial t}\approx D_V\nabla^2C_V=\frac{D_VC_V^{eq}}{KC_i}\nabla^2C_s .$$

This spreading is slowest at $C_i=C_i^{eq}$, where its time scale is $R_d^2C_s^{eq}/(D_VC_V^{eq})=2.5$ s. The slowest mode that changes the radial shape decays in about 0.15 s, and the overall filling of the cylinder takes 9.5 s, which is $\tau$; all are short compared with 900 s.

The exchange is faster still. Around an absorbing sphere of radius $r_c$ the steady concentration is $C(1-r_c/r)$, which gives an inward current $4\pi r_cDC$, with $D$ the relative diffusivity $D_i+D_V$. Taking $r_c=0.5$ nm for this sphere as well, and $D_V=1.5\times10^{-5}$ cm²/s, gives $a=4\pi r_c(D_i+D_V)C_V^{eq}\approx1350$ s⁻¹ and $b=a/K\approx225$ s⁻¹. For a wave with $q^2=1/(D_{\rm eff}t)$, the relative correction to the decay rate is $4\times10^{-6}$. Vacancy supply, not capture, is the slower step. The diffusion-limited rate ignores any capture barrier. Slow capture alone lowers the diffusivity inferred from the uptake by $(1-f)/(2bt)$. If capture is a thousand times slower, so that $1/b=4.4$ s, this is 0.21%, and the concentration at 5 mm rises by 1.1%; both effects are then somewhat larger than those of the vacancy deficit given below, though still small.

Equation (3) was tested by integrating the three rate equations with neither equilibrium imposed, on a 1.5 cm crystal with no flux at its far end. The total copper concentration differs from the complementary error function by at most 0.12% of $C_0$. The diffusivity inferred from the integrated uptake is $2.854\times10^{-5}$ cm²/s on a 0.1 mm grid and settles at $2.852\times10^{-5}$ cm²/s, about 0.17% below $fD_i$, on finer grids; the largest vacancy deficit agrees with (4). At 5 mm the computed concentration is 0.9% above the formula, relative to the local value. About 0.2% of this is grid error. The remaining 0.7% survives grid refinement and drops to about 0.01% when the sink strength is raised a thousandfold, so it comes from the vacancy deficit, which raises the mobile fraction.

With few dislocations the result fails. Keep everything else fixed and set $\rho=10^3$ cm⁻². Now $\tau=1.5\times10^5$ s, far longer than the anneal. At 2 mm the integration gives $C_i/C_i^{eq}=0.724$. The bare diffusivity $D_i$ would give 0.739 and $D_{\rm eff}$ would give 0.378, so the interstitials spread almost as if there were no substitutional sites. Substitutional copper is limited by the supply of vacancies: those present at the start plus those emitted at nearly the full rate,

$$\frac{C_s}{C_s^{eq}}\approx\frac{C_V^{eq}}{C_s^{eq}}+\frac t\tau=0.0008+0.0059=0.0067 ,$$

against 0.0066 in the integration. There $C_V/C_V^{eq}=0.0091$, which equals $0.0066/0.724$, as (2) demands. The reaction is in local equilibrium and (3) still fails, because the vacancies are not. At this density the scale $R_d^2C_s^{eq}/(D_VC_V^{eq})$ is $2.5\times10^4$ s, and the slowest mode that changes the radial shape decays in about $1.6\times10^3$ s at $C_i=C_i^{eq}$ and $1.2\times10^3$ s at $C_i=0.72\,C_i^{eq}$, comparable with the anneal. The lumped supply rate is therefore approximate: the time-dependent cylinder gives a mean of 0.0070 instead of 0.0066, with the substitutional copper concentrated near the dislocation lines.

Without dislocations, the surface becomes the vacancy source. If $D_iC_i^{eq}\gg D_VC_V^{eq}$, interstitials run far ahead and hold $C_i\approx C_i^{eq}$ across the thin surface layer in which substitutional copper forms (0.99 of $C_i^{eq}$ at 70 μm after 900 s, but only 0.74 at 2 mm). Then $C_V=C_V^{eq}C_s/C_s^{eq}$, and adding the vacancy and substitutional balances gives

$$\frac{\partial(C_s+C_V)}{\partial t}=D_V\frac{\partial^2C_V}{\partial x^2}\quad\Rightarrow\quad D_{\rm sub}=\frac{D_VC_V^{eq}}{C_s^{eq}+C_V^{eq}}\approx1.2\times10^{-8}\ \text{cm}^2/\text{s}.$$

This diffusivity, set by vacancies, is some two thousand times smaller than $D_{\rm eff}$ in the dislocated crystal. Since depth grows as the square root of diffusivity, substitutional copper reaches only about one fiftieth of the depth in the same time. The interstitials still spread with $D_i$, so total copper falls to $10^{15}$ cm⁻³ at about 4.1 mm, nearly as in the dislocated crystal.

Charge makes $K$ depend on concentration. Take $\mathrm{Cu}_i^+$ and fully ionized $\mathrm{Cu}_s^{3-}$. Converting one to the other takes four electrons, so at fixed neutral-vacancy concentration $C_s=KC_iy^4$, where $y=n/n_i$ is the electron density over its intrinsic value and $K$ is now the dilute ratio. With $np=n_i^2$, neutrality reads $n_i(1/y-y)=3C_s-C_i$. For small doping

$$y\approx1-\delta,\qquad \delta=\frac{3C_s-C_i}{2n_i}\approx\frac{(3K-1)C_i}{2n_i}.$$

Since $\delta\propto C_i$, $C_s\approx KC_i(1-4\delta)$ has the slope $dC_s/dC_i\approx K(1-8\delta)$. The electrostatic potential $\phi$ obeys $e\phi/k_BT=\ln y$, so the flux of the positive interstitials is

$$J=-D_i\left(\frac{\partial C_i}{\partial x}+C_i\frac{\partial\ln y}{\partial x}\right)\approx-D_i(1-\delta)\frac{\partial C_i}{\partial x}.$$

Dividing by $dC/dC_i=1+K(1-8\delta)$ to express the flux through $\partial C/\partial x$, and using $K/(1+K)=1-f$, gives

$$D_{\rm eff}(C)\approx fD_i\,\frac{1-\delta}{1-8(1-f)\delta}\approx fD_i\{1+[8(1-f)-1]\delta\}.$$

A rough gap of 0.37 eV and density-of-states masses of 0.55 and 0.35 electron masses give $n_i\approx4.7\times10^{18}$ cm⁻³. At the surface $\delta=0.0036$, and $D_{\rm eff}$ is about 2% above its dilute value; solving the neutrality condition without expansion also gives 2.1%. The estimate uses Boltzmann statistics, which is fair since $n_i$ is 8% and 15% of the two effective band densities; Fermi-Dirac statistics gives 2.3%. Full ionization makes this an upper estimate: with $k_BT=0.084$ eV the deeper acceptor levels are only partly filled, the mean charge is smaller than three in size, and both $\delta$ and the number of electrons transferred are lower. Depending on which band edge the levels follow as the gap shrinks, the mean charge is about 0.9 to 2.6 in size and the shift about 0.2% to 1.6%. Once $\delta$ is no longer small, a single diffusivity no longer describes the profile. For a saturating source $\delta$ grows with temperature, because the solubility changes faster than $n_i$: with an activation energy of 1.56 eV for the solubility and a gap that shrinks on heating, $\delta$ would be about 0.0009 at 600 °C and 0.018 at 850 °C. With the published solubility quoted below, about four times lower, $\delta$ is only about 0.004 at 850 °C and the shift of $D_{\rm eff}$ about 2.5%. These figures keep $K=6$ at all temperatures; the last shift would be 1.3% for $K=1.5$ and about 3% for $K=30$. Cooling raises $\delta$ only at fixed copper content.

In real germanium copper is indeed a fast diffuser and mainly substitutional, and a $D_{\rm eff}$ of a few $10^{-5}$ cm²/s is the right rough size near 700 °C. The value of $C_s^{eq}$ used here is high: published fits put the solubility near $3\times10^{15}$ cm⁻³ at 700 °C, about four times lower. That would shorten $\tau$ fourfold, lower the density for a 1% deficit to about $7.5\times10^5$ cm⁻², and raise $D_{\rm sub}$ to about $5\times10^{-8}$ cm²/s. If $K$ and hence $D_{\rm eff}$ stay as above, this is some five to six hundred times below $D_{\rm eff}$ rather than two thousand; if instead $C_i^{eq}$ and $D_i$ are kept, $K$ drops to 1.5 and the factor is about 1600. The dislocation density chosen here is far from that of commercial wafers, which can be nearly dislocation-free; for those, (3) should not be used. Germanium layers grown on silicon can reach such densities but are often only micrometres thick. Diffusion with $D_{\rm eff}$ would cross 1 μm in about $(10^{-4})^2/(2.9\times10^{-5})\approx0.3$ ms, far less than the time needed to bring in vacancies, so vacancy supply governs the filling there and (3) fails despite the dislocations. A 1 μm layer is thinner than $1/k$, so a free surface supplies the vacancies faster than the dislocations do: averaged over the layer, substitutional copper reaches 63% of $C_s^{eq}$ in about 0.25 s (0.4 s at the far side), a time set by $D_{\rm sub}$. If the back interface emits vacancies as well, the mean takes about 0.07 s. The filling takes $\tau$ if neither face emits vacancies. With the free surface alone as a source, the mean takes about 3.5 s at 5 μm, 6 s at 10 μm and 9.5 s, close to $\tau$, at 100 μm. Beyond $\sqrt{D_{\rm eff}\tau}\approx0.16$ mm the supply of copper becomes the slower step and the time keeps growing: 16 s at 0.3 mm and about 120 s at 1 mm.

Real dislocations also bind copper, which the model ignores. One site per 0.4 nm of line amounts to $2.5\times10^{14}$ cm⁻³, or 1.8% of $C_0$ but 25% of $10^{15}$ cm⁻³. If these sites fill in proportion to $C$ and are full at $C_0$, they lower $D_{\rm eff}$ by about 2%. If they bind strongly enough to fill at low concentration, the deep tail is cut off at a front near 5.5 mm. Dissolved copper then falls to $10^{15}$ cm⁻³ at about 3.9 mm, while total copper, which includes the bound atoms, does so at about 4.13 mm. The uncertainty of the rough inputs $D_i$ and $K$ carries over directly to $D_{\rm eff}$ and exceeds the few-percent corrections estimated here. The numerical output below lists the values used.

## Numbers as computed

```
temperature = 973.15 K, time = 900 s
interstitial diffusivity D_i = 2.00e-04 cm2/s
Ci_eq = 2.00e+15, Cs_eq = 1.20e+16, C0 = 1.40e+16 cm^-3
ratio K = 6.000, interstitial fraction f = 0.14286
D_eff = f*D_i = 2.8571e-05 cm2/s = 2857.1 um2/s
D from simulated uptake = 2.8538e-05 cm2/s
diffusion length 2 sqrt(D_eff t) = 3.207 mm
depth mm, total Cu simulated, total Cu formula (cm^-3):
  1.0  9.2135e+15  9.2294e+15
  2.0  5.2791e+15  5.2895e+15
  3.0  2.6022e+15  2.6023e+15
  4.0  1.0926e+15  1.0886e+15
  5.0  3.8786e+14  3.8456e+14
largest profile difference / C0 = 1.15e-03
uptake: simulated 2.5317e+15, formula 2.5332e+15 cm^-2
depth at 1.0e+15 cm^-3: sim 4.092, formula 4.088 mm
CV_eq = 1.0e+13 cm^-3, D_V = 1.50e-05 cm2/s
D_V*CV_eq = 1.50e+08 cm^-1 s^-1, capture radius = 0.50 nm
capture rate = 1350.9 1/s, release rate = 225.1 1/s
mode test at D_i q2/rate = 0.01: eigenvalue ratio 0.991489, formula 0.991429
exchange-rate correction at q2=1/(D_eff t) = 4.23e-06
dislocation density = 1.0e+07 cm^-2, cell radius = 1.784 um
sink strength k2: numeric 8.4567e+06, formula 8.4567e+06 cm^-2
vacancy supply time = 9.460 s
cell equilibration time R2 Cs/(D_V CV) = 2.546 s
largest vacancy deficit: sim 0.2539 %, formula 0.2543 %
density for 1 % vacancy deficit = 2.763e+06 cm^-2
few dislocations: density = 1.0e+03 cm^-2, supply time = 1.532e+05 s
  cell equilibration time = 2.546e+04 s
  at 2.0 mm Ci/Ci_eq = 0.7244; erfc with D_i 0.7389, with D_eff 0.3778
  Cs/Cs_eq there = 0.00659, supply estimate 0.00671
  vacancy ratio CV/CV_eq there = 0.00909
gap = 0.37 eV, masses e 0.55, h 0.35 m_e, kT = 0.08386 eV
N_c = 5.980e+19, N_v = 3.036e+19, n_i = 4.692e+18 cm^-3
degeneracy measures n_i/N_c = 0.078, n_i/N_v = 0.155
charge parameter delta = 0.00362
charge shift of D_eff at surface: numeric 2.102 %, formula 2.122 %
core site spacing = 0.40 nm, core sites = 2.50e+14 cm^-3
core sites / C0 = 1.79 %, / 1e+15 cm^-3 = 25.0 %
```
